# Does the boundary-minus-bulk activation energy give the space-charge barrier?: test program

```python
# RESULT UNDER TEST
# For a grain boundary with two depletion layers, the activation energy of
# the specific boundary conductivity minus that of the bulk is
#     dE = g(P) * (w - T dw/dT),   P = w/(k T),   w = z e phi0,
#     g(P) = (exp(P)/I - 1)/(2P),  I = integral_0^1 exp(P u^2) du,
# with g close to 1 - 1/P for large P. It is not the barrier w itself.
# phi0: core potential; z: carrier charge number; T: temperature.
# Internal units: eV, V, nm, K, elementary charge.
# Neglected effects are sized with the same core-segregation model.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, simpson
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw

KB = const.k / const.e                         # eV/K
EPS_R = 30.0
EPS = EPS_R * const.epsilon_0 / const.e * 1e-9  # e/(V nm)
Z = 2
ACCEPTORS = 0.1                                # nm^-3
VACANCIES = ACCEPTORS / Z                      # neutral bulk, nm^-3
BULK_SITES = 50.0                              # nm^-3
CORE_SITES = 10.0                              # nm^-2
H_SEG = 0.80                                   # eV gained in the core
E_MIG = 0.70                                   # eV
D0 = 5e-3                                      # cm^2/s
JUMP = 0.27                                    # nm
T_USE = 600.0                                  # K


def logit(x):
    return np.log(x / (1 - x))


def permittivity(T, eps_slope=0.0):
    return EPS * (1 + eps_slope * (T - T_USE))


def free_vacancies(T, binding):
    """Bulk vacancies not paired with an acceptor (8 neighbour sites)."""
    if binding == 0:
        return VACANCIES
    K = 8 / BULK_SITES * np.exp(binding / (KB * T))
    b = K * (ACCEPTORS + VACANCIES) + 1
    pairs = (b - np.sqrt(b*b - 4*K*K*ACCEPTORS*VACANCIES)) / (2*K)
    return VACANCIES - pairs


def barrier(T, eps_slope=0.0, layer_doping=ACCEPTORS, binding=0.0,
            tail=False):
    """Barrier w from equilibrium of vacancies between core and bulk."""
    kT = KB * T
    bulk_term = logit(free_vacancies(T, binding) / BULK_SITES)

    def imbalance(w):
        w_charge = w - kT * (1 - np.exp(-w / kT)) if tail else w
        core = np.sqrt(2 * permittivity(T, eps_slope) * layer_doping
                       * w_charge / Z)
        return H_SEG + kT * (bulk_term - logit(core / CORE_SITES)) - w
    return brentq(imbalance, 1e-6, 1.5, xtol=1e-14, rtol=1e-14)


def depletion_width(w, eps=EPS):
    return np.sqrt(2 * eps * (w / Z) / ACCEPTORS)


def resistivity_ratio(w, T):
    """Layer-averaged resistivity over bulk, integrated over position."""
    width = depletion_width(w)
    total = quad(lambda x: np.exp(w / (KB*T) * (1 - x/width)**2),
                 0, width, epsabs=0, epsrel=1e-11)[0]
    return total / width


def beta_slope(f, T, h=1e-3):
    """Derivative of f with respect to 1/(kB T)."""
    return (f(T/(1 + h)) - f(T/(1 - h))) * KB * T / (2*h)


def weight(P):
    integral = quad(lambda u: np.exp(P*u*u), 0, 1,
                    epsabs=0, epsrel=1e-11)[0]
    return (np.exp(P) / integral - 1) / (2*P)


def bulk_sigma(T):
    """Bulk ionic conductivity in S/cm."""
    return (VACANCIES * 1e21 * Z**2 * const.e * D0
            * np.exp(-E_MIG / (KB*T)) / (KB*T))


def boundary_sigma(T):
    return bulk_sigma(T) / resistivity_ratio(barrier(T), T)


kT = KB * T_USE
w = barrier(T_USE)
P = w / kT
g = weight(P)
width = depletion_width(w)
theta = ACCEPTORS * width / CORE_SITES

# Tangent intercept: implicit differentiation against finite differences
s = 1 / (2 * (1 - theta))
intercept = (H_SEG + s * kT) / (1 + s / P)
dw_dT = (barrier(T_USE + 0.5) - barrier(T_USE - 0.5)) / 1.0
assert abs(intercept - (w - T_USE * dw_dT)) < 1e-6

# Simulated conductivities against the derived activation-energy difference
E_bulk = -beta_slope(lambda T: np.log(bulk_sigma(T) * T), T_USE)
E_gb = -beta_slope(lambda T: np.log(boundary_sigma(T) * T), T_USE)
dE = E_gb - E_bulk
assert abs(dE - g * intercept) < 1e-5
assert abs(dE - (1 - 1/P) * intercept) < 0.01 * intercept
E_bulk_plain = -beta_slope(lambda T: np.log(bulk_sigma(T)), T_USE)
mixing = (E_gb - E_bulk_plain) - dE
assert abs(mixing - kT) < 1e-5

# Linear barriers that rise, stay constant or fall on heating
linear_results = []
for slope in (3e-4, 0.0, -3e-4):
    def line(T, slope=slope):
        return 0.60 + slope * (T - T_USE)
    found = beta_slope(lambda T: np.log(resistivity_ratio(line(T), T)), T_USE)
    assert abs(found - weight(0.60/kT) * (0.60 - slope*T_USE)) < 1e-5
    linear_results.append(found)
assert linear_results[0] < linear_results[1] < 0.60 < linear_results[2]
assert abs(linear_results[1] - (0.60 - kT)) < 0.1 * kT

# Resistance per area without correction for the layer width
eps_test = 3e-4


def log_ratio(T, **options):
    return np.log(resistivity_ratio(barrier(T, **options), T))


def log_area_resistance(T, eps_slope):
    ww = barrier(T, eps_slope=eps_slope)
    return (np.log(resistivity_ratio(ww, T))
            + np.log(depletion_width(ww, permittivity(T, eps_slope))))


extra = (beta_slope(lambda T: log_area_resistance(T, eps_test), T_USE)
         - beta_slope(lambda T: log_ratio(T, eps_slope=eps_test), T_USE))
dw_eps = (barrier(T_USE + 0.5, eps_slope=eps_test)
          - barrier(T_USE - 0.5, eps_slope=eps_test))
assert abs(extra + kT*T_USE/2 * (dw_eps/w + eps_test)) < 1e-6
width_term = beta_slope(lambda T: log_area_resistance(T, 0.0), T_USE) - dE


# Full Poisson-Boltzmann layer, length unit sqrt(eps kT/(z acceptors))
def solve_layer(top):
    edge = np.sqrt(2*top)
    x = np.linspace(0, edge + 15, 400)
    shape = np.clip(1 - x/edge, 0, None)
    guess = np.vstack([top*shape**2, -2*top/edge*shape])
    out = solve_bvp(lambda x, y: np.vstack([y[1], -np.expm1(-y[0])]),
                    lambda a, b: np.array([a[0] - top, b[0]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert out.success
    return out


def tail_field(top):
    return np.sqrt(2 * (top + np.expm1(-top)))


def tail_excess(top):
    return quad(lambda y: np.expm1(y) / tail_field(y), 0, top,
                epsabs=0, epsrel=1e-10, limit=200)[0]


layer = solve_layer(P)
grid = np.linspace(0, layer.x[-1], 40001)
excess_bvp = simpson(np.expm1(layer.sol(grid)[0]), x=grid)
assert abs(-layer.sol(0)[1] / tail_field(P) - 1) < 1e-5
assert abs(excess_bvp / tail_excess(P) - 1) < 1e-4
step = 0.05
charge_change = -(solve_layer(P + step).sol(0)[1]
                  - solve_layer(P - step).sol(0)[1])
cap_width = 2 * step / charge_change
assert abs(cap_width / np.sqrt(2*(P - 1)) - 1) < 1e-3
cap_ratio = cap_width / np.sqrt(2*P)


# Fixed core charge: the vacancy tail adds kT to the true barrier
def log_fixed_charge(T, w_charge=0.60):
    t = KB * T
    top = brentq(lambda y: y + np.expm1(-y) - w_charge/t, 1, 60, xtol=1e-13)
    return np.log(np.sqrt(EPS*t/(Z*ACCEPTORS)) * tail_excess(top))


fixed_tail = beta_slope(log_fixed_charge, T_USE)
assert abs(fixed_tail - (0.60 - kT)) < 0.1 * kT


# Core equilibrium by direct minimization of the free energy per area
def free_energy(core):
    th, lam = core / CORE_SITES, core / ACCEPTORS
    phi = core**2 / (2 * EPS * ACCEPTORS)
    field = quad(lambda x: EPS*(2*phi/lam*(1 - x/lam))**2, 0, lam)[0]
    xb = VACANCIES / BULK_SITES
    mix_core = CORE_SITES * (th*np.log(th) + (1-th)*np.log(1-th))
    mix_bulk = BULK_SITES * (xb*np.log(xb) + (1-xb)*np.log(1-xb))
    return -H_SEG*core + field + kT*(mix_core - 2*lam*mix_bulk)


best = minimize_scalar(free_energy, bounds=(0.01, 1.0), method="bounded",
                       options={"xatol": 1e-10}).x
w_min = Z * best**2 / (2 * EPS * ACCEPTORS) + kT
w_tail = barrier(T_USE, tail=True)
assert abs(w_min - w_tail) < 1e-4


# Barrier recovered from one measured resistivity ratio
def recovered(T):
    r = resistivity_ratio(barrier(T), T)
    return -lambertw(-1/(2*r), -1).real * KB * T


temps = np.arange(500.0, 701.0, 25.0)
for T in temps:
    assert abs(recovered(T) - barrier(T)) < 0.1 * KB * T
inverse = 1 / (KB * temps)
fit_gb = -np.polyfit(inverse, [np.log(boundary_sigma(T)*T)
                               for T in temps], 1)[0]
fit_bulk = -np.polyfit(inverse, np.log(bulk_sigma(temps)*temps), 1)[0]
fit_dE = fit_gb - fit_bulk
assert abs(fit_dE - dE) < 0.01


# Sizes of neglected effects
def log_tail(T):
    top = barrier(T, tail=True) / (KB*T)
    cap = tail_field(top) / (-np.expm1(-top))
    return np.log(tail_excess(top) / cap)


def log_lattice(T):
    ww = barrier(T)
    lam = depletion_width(ww)
    x = np.arange(JUMP/2, lam, JUMP)
    return np.log(JUMP*np.sum(np.expm1(ww/(KB*T)*(1-x/lam)**2)) / lam)


def shifts(**options):
    return (barrier(T_USE, **options) - w,
            beta_slope(lambda T: log_ratio(T, **options), T_USE) - dE)


ratio = resistivity_ratio(w, T_USE)
electron_ratio = quad(lambda u: np.exp(-P*u*u/Z), 0, 1)[0]
field0 = 2 * (w/Z) / width
jump_drop = Z * field0 * JUMP

print(f"relative permittivity {EPS_R:.0f}; carrier charge number {Z}")
print(f"acceptors {ACCEPTORS*1e21:.1e}, vacancies {VACANCIES*1e21:.1e} cm^-3")
print(f"bulk anion sites {BULK_SITES*1e21:.1e} cm^-3")
print(f"core sites {CORE_SITES*1e14:.1e} cm^-2")
print(f"segregation energy {H_SEG:.2f} eV; migration {E_MIG:.2f} eV")
print(f"D0 {D0:.1e} cm^2/s; jump length {JUMP:.2f} nm")
print(f"temperature {T_USE:.0f} K; kT {kT:.4f} eV")
print(f"barrier w {w:.4f} eV; potential phi0 {w/Z:.4f} V; P {P:.3f}")
print(f"layer width {width:.3f} nm; core occupancy {theta:.4f}")
print(f"bulk sigma {bulk_sigma(T_USE):.3e} S/cm")
print(f"boundary sigma {boundary_sigma(T_USE):.3e} S/cm; ratio {ratio:.1f}")
print(f"dw/dT {dw_dT*1e3:.4f} meV/K; tangent intercept {intercept:.4f} eV")
print(f"weight g {g:.4f}; leading form 1-1/P {1-1/P:.4f}")
print(f"local E: bulk {E_bulk:.4f}, boundary {E_gb:.4f}, dE {dE:.4f} eV")
print(f"prefactor term (g-1)w {(g-1)*w:+.4f} eV")
print(f"temperature term -g T dw/dT {-g*T_USE*dw_dT:+.4f} eV")
print(f"dE minus barrier {dE-w:+.4f} eV")
print(f"leading formula for dE {(1-1/P)*intercept:.4f} eV")
print(f"extra if layer width is not divided out {width_term:+.4f} eV")
print(f"extra if sigma*T and sigma plots are mixed {mixing:+.4f} eV")
print(f"fit 500-700 K: bulk {fit_bulk:.4f}, boundary {fit_gb:.4f} eV")
print(f"fit dE {fit_dE:.4f} eV; naive phi0 = dE/(2e) {fit_dE/Z:.4f} V")
for T in (500.0, 600.0, 700.0):
    local = beta_slope(log_ratio, T)
    print(f"{T:.0f} K: w {barrier(T):.4f}, from ratio {recovered(T):.4f}, "
          f"dE {local:.4f} eV")
for name, value in zip(("+0.3", "0", "-0.3"), linear_results):
    print(f"linear w=0.60 eV at 600 K, slope {name} meV/K: dE {value:.4f} eV")
print(f"fixed charge, w_Q=0.60 eV, with tail: dE {fixed_tail:.4f} eV")
print(f"capacitance width / depletion width {cap_ratio:.4f}")
print("neglected effects at 600 K: shifts of barrier and of dE")
print(f"vacancy tail, capacitance width divided out: {w_tail-w:+.4f}, "
      f"{beta_slope(log_tail, T_USE)-dE:+.4f} eV")
print(f"discrete jumps, site on core plane: dE {beta_slope(log_lattice, T_USE)-dE:+.4f} eV")
for label, options in (
        ("permittivity +3e-4 per K", {"eps_slope": 3e-4}),
        ("permittivity -3e-4 per K", {"eps_slope": -3e-4}),
        ("layer acceptors doubled", {"layer_doping": 2*ACCEPTORS}),
        ("pair binding 0.20 eV", {"binding": 0.20})):
    a, b = shifts(**options)
    print(f"{label}: {a:+.4f}, {b:+.4f} eV")
free_share = free_vacancies(T_USE, 0.20) / VACANCIES
print(f"free vacancy share with that binding {free_share:.3f}")
print(f"field at core {field0*10:.2f} MV/cm; drop per jump {jump_drop:.4f} eV")
print(f"mean acceptor spacing {ACCEPTORS**(-1/3):.2f} nm")
print(f"electronic/ionic bulk ratio for equal layer conductances "
      f"{electron_ratio/ratio:.2e}")
print(f"1 nm core matches both layers at resistivity ratio "
      f"{2*width*ratio:.2e}")
print("no test failed")
```

Output:

```
relative permittivity 30; carrier charge number 2
acceptors 1.0e+20, vacancies 5.0e+19 cm^-3
bulk anion sites 5.0e+22 cm^-3
core sites 1.0e+15 cm^-2
segregation energy 0.80 eV; migration 0.70 eV
D0 5.0e-03 cm^2/s; jump length 0.27 nm
temperature 600 K; kT 0.0517 eV
barrier w 0.6191 eV; potential phi0 0.3096 V; P 11.974
layer width 3.204 nm; core occupancy 0.0320
bulk sigma 4.087e-06 S/cm
boundary sigma 5.885e-10 S/cm; ratio 6945.3
dw/dT -0.2890 meV/K; tangent intercept 0.7925 eV
weight g 0.9118; leading form 1-1/P 0.9165
local E: bulk 0.7000, boundary 1.4227, dE 0.7227 eV
prefactor term (g-1)w -0.0546 eV
temperature term -g T dw/dT +0.1581 eV
dE minus barrier +0.1035 eV
leading formula for dE 0.7263 eV
extra if layer width is not divided out +0.0072 eV
extra if sigma*T and sigma plots are mixed +0.0517 eV
fit 500-700 K: bulk 0.7000, boundary 1.4244 eV
fit dE 0.7244 eV; naive phi0 = dE/(2e) 0.3622 V
500 K: w 0.6482, from ratio 0.6499, dE 0.7400 eV
600 K: w 0.6191, from ratio 0.6218, dE 0.7227 eV
700 K: w 0.5904, from ratio 0.5945, dE 0.7028 eV
linear w=0.60 eV at 600 K, slope +0.3 meV/K: dE 0.3817 eV
linear w=0.60 eV at 600 K, slope 0 meV/K: dE 0.5453 eV
linear w=0.60 eV at 600 K, slope -0.3 meV/K: dE 0.7089 eV
fixed charge, w_Q=0.60 eV, with tail: dE 0.5453 eV
capacitance width / depletion width 0.9573
neglected effects at 600 K: shifts of barrier and of dE
vacancy tail, capacitance width divided out: +0.0022, -0.0090 eV
discrete jumps, site on core plane: dE -0.0180 eV
permittivity +3e-4 per K: +0.0000, +0.0042 eV
permittivity -3e-4 per K: +0.0000, -0.0042 eV
layer acceptors doubled: -0.0178, -0.0032 eV
pair binding 0.20 eV: -0.0239, -0.0623 eV
free vacancy share with that binding 0.618
field at core 1.93 MV/cm; drop per jump 0.1044 eV
mean acceptor spacing 2.15 nm
electronic/ionic bulk ratio for equal layer conductances 5.21e-05
1 nm core matches both layers at resistivity ratio 4.45e+04
no test failed
```
